# Chalker-Coddington Transfer Matrices and Effective Plateau-Transition Exponents

## The scaling form

Let \(x\) measure the distance from a quantum Hall plateau transition, and let \(\gamma\) be the smallest positive rate at which amplitudes decay along a periodic strip of \(M\) channels. Lengths are in channel spacings, so \(\Gamma=M\gamma\) is dimensionless. If the two-dimensional localization length diverges as \(\xi\propto|x|^{-\nu}\) and no other length matters, \(\Gamma\) depends on \(M/\xi\), that is, on \(xM^{1/\nu}\). The network has a symmetry \(x\to-x\), proved below, which removes odd powers. Near the transition, therefore,

\[
\Gamma(x,M)=\Gamma_0+a\,x^2M^{2/\nu}+b\,x^4M^{4/\nu}+\cdots .
\]

The exponent follows from the growth of the curvature in \(x\) with \(M\). In narrow strips other lengths do matter. A model for the leading correction is

\[
\Gamma(x,M)=\Gamma_0(M)+F(z),\qquad
z=xM^{1/\nu}e^{cM^{-y}/2},\quad y>0,
\]

with \(F\) even. Large simulations of this network give \(\nu\) near 2.6. That value is used here as a hypothesis; strips with \(M\le32\) yield effective exponents and do not determine the limit.

## From a saddle point to a node

Consider non-interacting electrons in one spin-split Landau level, in a potential smooth on the magnetic length \(l\). They drift along equipotentials and tunnel at saddle points. Near a saddle the guiding-centre Hamiltonian is

\[
H=\tfrac12K(Y^2-X^2),\qquad |[X,Y]|=l^2 .
\]

Put \(X=ls\), \(Y=lp\), where \(p=-i\,d/ds\) up to orientation, and \(E=Kl^2e\). Then \((p^2-s^2)\psi/2=e\psi\), or

\[
\psi''+(s^2+2e)\psi=0 .
\]

The transmitted wave at large positive \(s\) is \(s^{-1/2+ie}e^{is^2/2}\). It decays along \(\arg s=\pi/4\), so it can be continued through the upper half-plane to \(s=|s|e^{i\pi}\). The coefficient of this wave becomes

\[
(e^{i\pi})^{-1/2+ie}=-i\,e^{-\pi e}.
\]

At negative \(s\) the local momentum of \(e^{is^2/2}\) is \(s<0\), so this is the reflected wave. The incident wave appears during the continuation without changing this dominant coefficient. Reflected and transmitted probabilities thus have the ratio \(R/T=e^{-2\pi e}\), and \(R+T=1\) gives

\[
T=\frac1{1+e^{-2\pi E/(Kl^2)}}=\frac1{1+e^{-2x}},\qquad x=\frac{\pi E}{Kl^2}.
\]

Direct integration at \(e=0.2\) gives 0.77846, against 0.77845 from the formula.

A node has an incoming amplitude \(i_L\) from the left and \(i_R\) from the right. With real \(\tau,\rho\) and \(\tau^2+\rho^2=1\), a unitary choice is

\[
o_R=\tau i_L-\rho i_R,\qquad o_L=\rho i_L+\tau i_R .
\]

A transfer matrix needs both right-hand amplitudes in terms of the left-hand ones. The second equation gives \(i_R=(o_L-\rho i_L)/\tau\). Substitution in the first gives

\[
o_R=\frac{(\tau^2+\rho^2)i_L-\rho o_L}{\tau}=\frac{i_L-\rho o_L}{\tau}.
\]

Hence

\[
\begin{pmatrix}o_R\\ i_R\end{pmatrix}
=\frac1\tau\begin{pmatrix}1&-\rho\\-\rho&1\end{pmatrix}
\begin{pmatrix}i_L\\ o_L\end{pmatrix}.
\]

Other sign choices can be absorbed in the random link phases.

## Assembling the strip

Number the channels \(0,\ldots,M-1\) upwards, with \(M\) even. Even channels run right and odd channels run left. The first kind of column joins \((0,1),(2,3),\ldots\); the second joins \((1,2),(3,4),\ldots,(M-1,0)\). With equal column and channel spacings the nodes form a square lattice turned by \(45^\circ\).

At a first-column node the right-mover arrives heading upwards and is transmitted heading downwards, a right turn. At a second-column node it arrives heading downwards and is transmitted heading upwards, a left turn. If every node turns electrons right with probability \(t^2\), then

\[
(\tau,\rho)=(t,r)\ \text{in first columns},\qquad
(\tau,\rho)=(r,t)\ \text{in second columns},
\]

\[
t^2=\frac1{1+e^{-2x}},\qquad r^2=\frac1{1+e^{2x}} .
\]

After each column every channel is multiplied by an independent phase, uniform on \([0,2\pi)\). For left-movers the transfer direction uses the conjugate phase, which has the same distribution.

**Symmetry.** Changing \(x\) to \(-x\) exchanges \(t\) and \(r\). Starting the original strip one column later and lowering all channel labels by one produces the same sequence of pairings and amplitudes. The node transfer matrix is unchanged when its two channels are exchanged, and the phases are identically distributed. The Lyapunov spectrum is therefore even in \(x\). For \(M=4\), the measured \(\Gamma(0.5)-\Gamma(-0.5)\) is \(-0.003\pm0.007\).

**Pairing.** Let \(J\) be diagonal, with \(+1\) for right-movers and \(-1\) for left-movers. For one node,

\[
\frac1{\tau^2}
\begin{pmatrix}1&-\rho\\-\rho&1\end{pmatrix}
\begin{pmatrix}1&0\\0&-1\end{pmatrix}
\begin{pmatrix}1&-\rho\\-\rho&1\end{pmatrix}
=\frac{1-\rho^2}{\tau^2}\begin{pmatrix}1&0\\0&-1\end{pmatrix},
\]

and the prefactor is one. Link phases commute with \(J\), so a whole product \(P\) obeys \(P^\dagger JP=J\), or \(P^{-1}=JP^\dagger J\). Thus \(P^{-1}\) and \(P\) have the same singular values, which must occur in pairs \(s,1/s\). The exponents occur in pairs \(\pm\gamma_j\), and the \(M/2\)-th in descending order is the smallest positive one. At \(M=4\), \(x=0.3\), the computed spectrum is \(0.5062,0.2326,-0.2326,-0.5062\).

The assembly was also compared with a direct solution of all scattering equations for four channels and six columns at \(x=0.3\). The transmission amplitudes differ by at most \(2.5\times10^{-15}\).

## Algorithm

Multiplying out \(P\) fails because all its columns turn towards the fastest-growing direction. Repeated QR factorization keeps \(h=M/2\) directions separate. If \(AQ_{n-1}=Q_nR_n\), the first \(j\) vectors span a volume that grows by \(\prod_{i\le j}|(R_n)_{ii}|\). Its mean logarithmic growth is \(\gamma_1+\cdots+\gamma_j\). Subtracting the sum for \(j-1\) leaves the mean of \(\ln|(R_n)_{jj}|\) as \(\gamma_j\).

```
for each independent strip:
  Q = random M-by-h matrix with orthonormal columns
  copy Q for every x; set sums to zero
  for each block of K columns:
    draw link phases, shared by all x
    for column = 0 ... K-1:
      choose pairing and (tau, rho) by column parity
      for each pair (p, q), p even and q odd:
        u = (Q[p] - rho*Q[q]) / tau
        v = (Q[q] - rho*Q[p]) / tau
        Q[p] = phase_p*u;  Q[q] = phase_q*v
    Q, R = qr(Q)
    if the initial transient is over:
      sum += log(abs(R[h,h]))     # h counted from 1
  Gamma = M*sum / number_of_measured_columns
```

Here \(K=16\), there are 40 strips per width (20 in the separate run at \(x=2\) quoted below), and at least \(10M\) initial columns are discarded.

**Cost.** A column update touches \(Mh=M^2/2\) amplitudes. A QR step costs \(O(M^3)\), or \(O(M^3/K)\) per column. To estimate the noise, suppose that logarithmic growth fluctuates by order one over each length \(M\). Over \(L\) columns its variance is then about \(L/M\), so

\[
\operatorname{var}\gamma\sim\frac1{ML},\qquad
\delta\Gamma=M\delta\gamma\sim\sqrt{M/L}.
\]

For \(M=32\), \(L=40\times2400=96\,000\), which gives 0.018; the measured error at \(x=0\) is 0.016. A fixed error in \(\Gamma\) thus needs \(L\propto M\), and the QR work grows as \(M^4/K\). Going from \(M=32\) to 256 multiplies that part by \(8^4=4096\).

**Stability.** The largest singular value of a node is \((1+\rho)/\tau\). Two successive columns stretch a vector by at most \((1+r)(1+t)/(tr)\), which is 5.83 at \(x=0\). Sixteen columns give the bound \(5.83^8\approx1.3\times10^6\). By the pairing, the condition number is at most the square, \(1.8\times10^{12}\), still below the inverse of double-precision rounding. At \(x=2\) the same bound exceeds that inverse, so it no longer guarantees accuracy; a smaller \(K\) restores the guarantee. The actual separation can be much milder: for the \(M=4\) spectrum above, the two growing directions separate by \(e^{16(0.5062-0.2326)}\approx80\) per block. In wider strips the smallest positive exponent is closer to zero, and the separation is larger.

## An exact case and a strongly localized limit

For \(M=2\) both columns join the same two channels. Two scatterers in series transmit with amplitude

\[
\tau_{12}=\frac{\tau_1\tau_2}{1-qe^{i\phi}},\qquad q=\rho_1\rho_2<1,
\]

because the denominator sums repeated internal reflections. The phase \(\phi\) is uniform, and

\[
\langle\ln|1-qe^{i\phi}|\rangle
=-\operatorname{Re}\sum_{n\ge1}\frac{q^n}{n}\langle e^{in\phi}\rangle=0 .
\]

Mean logarithms of transmission amplitudes therefore add. Every newly added link has a fresh uniform phase, so the argument repeats for any length. Averaging over the two columns,

\[
\gamma=-\tfrac12(\ln t+\ln r),\qquad
\Gamma=2\gamma=-\ln(tr).
\]

Since \(t^2r^2=1/(2+e^{2x}+e^{-2x})=1/(4\cosh^2x)\),

\[
\Gamma(x,2)=\ln(2\cosh x).
\]

At \(x=0\) this is 0.6931; the strips give \(0.6940\pm0.0021\). The benchmark also exposes a common-amplitude error: using \(t\) in both columns would give \(-2\ln t=\ln(1+e^{-2x})\), which is not even.

For \(x\gg1\), \(t\to1\) and \(r\approx e^{-x}\). Electrons circulate on closed loops and must tunnel with amplitude \(r\) once every two columns to advance. Neglecting sideways paths, \(\gamma\approx x/2\) and the strip localization length \(1/\gamma\) is about \(2/x\). At \(x=2\) this gives 1.0 channel spacing, while the computed values are 1.25 for \(M=16\) and 1.29 for \(M=32\). The excess may come from the neglected sideways paths; that explanation was not tested separately. Such short lengths lie outside the universal scaling regime.

## Extracting the exponent

Use the same phases at \(x\), \(-x\) and zero, and form

\[
D(x,M)=\tfrac12[\Gamma(x,M)+\Gamma(-x,M)]-\Gamma(0,M).
\]

In a finite sample \(\Gamma\) has a random part odd in \(x\), although the mean of that part vanishes. The average over signs cancels it. Fit

\[
D=az^2+bz^4,\qquad
z=x(M/8)^{1/\nu}e^{c(M^{-y}-8^{-y})/2}.
\]

The reference width 8 merely rescales \(a\) and \(b\). The two values of \(D\) at each width share phases, so their measured covariance is used as the weight. Setting \(c=0\) gives an effective exponent.

For widths \(M\) and \(sM\), the fitted factor multiplying \(x\) satisfies

\[
\frac1{\nu_{\rm eff}}=\frac1{\ln s}
\ln\frac{(sM)^{1/\nu}e^{c(sM)^{-y}/2}}{M^{1/\nu}e^{cM^{-y}/2}}
=\frac1\nu+\frac{c[(sM)^{-y}-M^{-y}]}{2\ln s}.
\]

The bracket is negative, so a negative \(c\) makes \(\nu_{\rm eff}\) smaller than \(\nu\). Noise-free data with \(F=\ln\cosh(0.7z)\), up to a fixed rescaling of \(z\), and \(\nu=2.6\), \(y=0.4\), \(c=0.3\) tested this relation. For widths 8 and 32 the fit gave \(1/\nu_{\rm eff}=0.3645\), and the formula gives 0.3646.

### Worked estimate

At \(M=8\), \(x=0.3733\), the result is \(D=0.3106\pm0.0050\). At \(M=32\), \(x=0.2144\), it is \(D=0.3223\pm0.0225\). Keeping the quadratic term alone,

\[
\frac{D}{x^2}=\frac{0.3106}{0.1394}=2.23,\qquad
\frac{0.3223}{0.0460}=7.01 .
\]

The ratio is 3.15. Since it should equal \(4^{2/\nu_{\rm eff}}\),

\[
\nu_{\rm eff}=\frac{2\ln4}{\ln3.15}\approx2.42 .
\]

The fit that includes the quartic term and the smaller \(x\) values gives \(2.41\pm0.13\). The corresponding fits for other pairs are:

- widths 2 and 8: \(1.77\pm0.02\);
- widths 4 and 16: \(2.00\pm0.04\).

The effective exponent rises with width. The critical amplitude shows a correction only in the narrowest strips: \(\Gamma(0,M)\) is 0.693 at \(M=2\) and 0.826 at \(M=4\), then \(0.846\pm0.005\), \(0.846\pm0.008\) and \(0.854\pm0.016\) at widths 8, 16 and 32. It is flat within its errors from \(M=8\) onwards, but errors of this size would hide a slow drift.

### What the fits decide

A single power through widths 4 to 32 gives \(\nu=2.03\pm0.03\), but \(\chi^2=20.1\) for 5 degrees of freedom. The small statistical error belongs to a model that describes the data poorly. A second fit uses the one-sided differences \(\Gamma(x,M)-\Gamma(0,M)\) at positive \(x\), whose mean equals that of \(D\) by symmetry. Its larger range of \(x\), reaching 0.909 instead of 0.493 at \(M=4\), gives \(1.92\pm0.02\) and \(\chi^2=107.9\). The result is sensitive to the range. Nonlinearity of the scaling variable and truncation of \(F\) are possible causes, which these fits do not separate.

Adding a correction with assumed \(y\) makes the fits acceptable, but the answer then depends on \(y\):

- \(y=0.2\): \(1/\nu=-0.05\pm0.14\), \(\chi^2=2.5\);
- \(y=0.4\): \(1/\nu=0.21\pm0.07\), \(\chi^2=2.8\);
- \(y=0.8\): \(1/\nu=0.34\pm0.04\), \(\chi^2=3.3\).

Each has 4 degrees of freedom, so \(\chi^2\) does not select \(y\). A negative \(1/\nu\) is no physical estimate of a diverging length; it signals an ill-conditioned extrapolation. To see why, expand about a width \(M_0\):

\[
M^{-y}=M_0^{-y}\left[1-y\ln\frac M{M_0}
+\frac{y^2}{2}\ln^2\frac M{M_0}+\cdots\right].
\]

In \(\ln z\), the linear term changes \(1/\nu\) by \(-cyM_0^{-y}/2\). Only the curvature in \(\ln M\) distinguishes the correction from a different exponent, and for small \(y\) that curvature is weak.

The hypothesis \(\nu=2.6\), or \(1/\nu=0.385\), fails for widths 4 to 32 without a correction: \(\chi^2=196\) for 6 degrees of freedom. In the corrected fits to those widths it lies 3.2 standard errors from the \(y=0.2\) result, 2.5 from the \(y=0.4\) result and 1.1 from the \(y=0.8\) result. For widths 8 to 32 with \(y=0.4\), holding \(\nu=2.6\) gives \(c=-0.853\) and raises \(\chi^2\) by 3.3 relative to a free exponent, about 1.8 standard deviations. The drift formula then predicts

\[
\frac1{\nu_{\rm eff}}=0.385+\frac{(-0.853)(0.250-0.435)}{2\ln4}=0.442,
\]

or \(\nu_{\rm eff}=2.26\) for widths 8 and 32, compatible with \(2.41\pm0.13\); since \(c\) was fitted to data that include these two widths, this is a consistency check and not an independent test. Whether 2.6 is disfavoured thus depends on the assumed \(y\) and on keeping width 4. The data for widths 8 to 32 do not exclude it, but neither do they measure it: the free fit gives \(1/\nu=0.00\pm0.22\). A determination needs much wider strips, smaller errors, and stability when the narrowest widths are dropped.

## Physical scale in a GaAs layer

Take rough conditions for a GaAs electron layer: 5 T, 0.1 K, effective mass 0.067 electron masses and relative permittivity about 13. Let \(U=U_0(\cos kX+\cos kY)\), with chosen values \(U_0=1\) meV and period \(A=200\) nm. The curvature at a saddle is \(K=U_0k^2\). With \(l=11.47\) nm, \(kl=2\pi l/A=0.360\), and

\[
\frac Ex=\frac{U_0(kl)^2}{\pi}=0.0414\ \text{meV}.
\]

Neighbouring saddles are \(A/\sqrt2\) apart, which is \(\sqrt2\) channel spacings, so one channel spacing is \(A/2=100\) nm. At \(x=2\), or 0.083 meV from the transition, the strip localization length is 125 nm for \(M=16\) and 129 nm for \(M=32\). The phase around a plaquette is its area divided by \(l^2\). A 5 percent spread of the area \(A^2/2\) shifts it by 7.6 rad, more than a full turn, which supports random phases for an irregular potential.

Real layers break the assumption of identical saddles. A height spread of \(0.1U_0\) shifts nodes by 2.4 units of \(x\), more than the offset just considered, so disorder in the saddles can set the energy width of the transition. Thermal energy at 0.1 K is 0.21 units of \(x\). The bare Zeeman splitting, 0.127 meV for \(|g|=0.44\), is about 3 units. That is about 15 times the thermal energy, so identical saddles would leave the two spin transitions resolved, but it is comparable to the 2.4 units from the assumed saddle spread. Exchange can enlarge the spin splitting greatly. Landau-level mixing shifts energies by about 0.015 meV on the steepest slopes and by much less at the saddles, where the gradient vanishes. In the lowest Landau level, cyclotron averaging lowers \(U_0\) by 3.2 percent. The Coulomb energy, 9.7 meV, exceeds the cyclotron energy of 8.6 meV; independent electrons are therefore an uncontrolled approximation here. How interactions and unequal saddles change the exponent was not computed. These numbers give the model a physical scale and do not predict a measured exponent. The remaining values are in the numerical output.

## Calculated quantities

```
Saddle T at E/(K l^2)=0.2: numeric 0.77846, formula 0.77845
Network test M=4, 6 columns, x=0.3: total transmission 0.00651
Largest transfer/scattering difference: 2.5e-15
M=4 exponents per column, x=0.3: [ 0.5062  0.2326 -0.2326 -0.5062]
Gamma(0.5)-Gamma(-0.5), M=4: -0.0028 +/- 0.0072
Independent strips per width: 40; QR interval: 16 columns
M=2: 4800 columns per strip, Gamma(0)=0.6940+/-0.0021
  even difference D  x=0.3250: 0.0503+/-0.0009; x=0.6500: 0.1985+/-0.0011
M=4: 5600 columns per strip, Gamma(0)=0.8257+/-0.0035
  even difference D  x=0.2463: 0.0650+/-0.0024; x=0.4926: 0.2593+/-0.0035
M=8: 5600 columns per strip, Gamma(0)=0.8462+/-0.0050
  even difference D  x=0.1867: 0.0786+/-0.0037; x=0.3733: 0.3106+/-0.0050
M=16: 4800 columns per strip, Gamma(0)=0.8455+/-0.0083
  even difference D  x=0.1415: 0.0772+/-0.0069; x=0.2829: 0.3379+/-0.0092
M=32: 2400 columns per strip, Gamma(0)=0.8541+/-0.0158
  even difference D  x=0.1072: 0.0798+/-0.0186; x=0.2144: 0.3223+/-0.0225
Exact M=2: Gamma(0)=0.6931, D=0.0519 and 0.1979
Pair (2, 8): nu_eff=1.770+/-0.024, chi2=0.03 (1 dof)
Pair (4, 16): nu_eff=2.003+/-0.041, chi2=1.37 (1 dof)
Pair (8, 32): nu_eff=2.410+/-0.132, chi2=0.01 (1 dof)
M=4..32, small x range (x up to 0.493 at M=4), no correction:
  1/nu=0.4920+/-0.0081, nu=2.032+/-0.033, chi2=20.14 (5 dof)
M=4..32, wide x range (x up to 0.909 at M=4), no correction:
  1/nu=0.5198+/-0.0043, nu=1.924+/-0.016, chi2=107.89 (5 dof)
M=4..32, assumed y=0.2: 1/nu=-0.053+/-0.135, c=-8.28, chi2=2.54 (4 dof)
M=4..32, assumed y=0.4: 1/nu=0.211+/-0.070, c=-3.21, chi2=2.78 (4 dof)
M=4..32, assumed y=0.8: 1/nu=0.343+/-0.039, c=-1.88, chi2=3.28 (4 dof)
M=4..32, nu held at 2.6, no correction: chi2=196.18 (6 dof)
M=8..32, y=0.4, free: 1/nu=-0.000+/-0.218, chi2=1.55 (2 dof)
M=8..32, y=0.4, nu held at 2.6: c=-0.853, chi2=4.82 (3 dof)
Rise in chi2 on holding nu at 2.6: 3.27
Synthetic pair 1/nu: fit 0.3645, drift formula 0.3646
Synthetic corrected fit: nu=2.600, input 2.600
GaAs inputs (rough): B=5.0 T, T=0.1 K, U0=1.0 meV, period=200.0 nm
GaAs inputs (rough): m*/m=0.067, permittivity=12.9, |g|=0.44
Magnetic length: 11.47 nm; channel spacing: 100 nm
Energy per unit x: 0.0414 meV; offset at x=2: 0.0827 meV
Strip localization length at x=2: M=16 125 nm, M=32 129 nm
Thermal energy: 0.0086 meV = 0.21 units of x
Cyclotron energy: 8.64 meV; Coulomb energy: 9.73 meV
Bare Zeeman splitting: 0.127 meV; level-mixing scale: 0.0150 meV
Cyclotron averaging lowers U0 by 3.2 percent
Saddle-height spread of 0.1 U0: 2.42 units of x
Plaquette-area spread of 5 percent: 7.60 rad
```
